# Kerker pseudization: matching, norm and the screened potential in closed form: a program that tests the result

```python
# Kerker pseudization of a radial function u(r) = r R(r) with energy eps:
#   u_ps = u_c s^(l+1) exp(q(s)),  q = c0 + c2 s^2 + c3 s^3 + c4 s^4,  s = r/rc,
# with value, slope, curvature and norm inside rc equal to those of u.
# Result under test: one root c0 exists, and the screened potential is
#   V_ps = eps + Tc [2(2l+3)c2 + 6(l+2)c3 s + 4(2l+5)c4 s^2
#                    + s^2 (2c2 + 3c3 s + 4c4 s^2)^2],  Tc = hbar^2/(2 m rc^2).
# Example: 4s and 4p of the Ge atom, non-relativistic spin-restricted LDA.
# Units inside the program: eV and pm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.interpolate import CubicSpline, make_interp_spline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi
from pyscf.dft import libxc

T = const.hbar**2 / (2 * const.m_e) / const.e * 1e24          # eV pm^2
KE2 = const.e / (4 * np.pi * const.epsilon_0) * 1e12          # eV pm
A0 = const.physical_constants["Bohr radius"][0] * 1e12        # pm
EH = const.physical_constants["Hartree energy in eV"][0]      # eV
Z = 32
RC = 100.0
RMAX = 40 * A0
TC = T / RC**2


# ---------- symbolic tests of the algebra ----------
def symbolic_tests():
    s = sp.symbols("s", positive=True)
    c0, c1, c2, c3, c4, g, k = sp.symbols("c0 c1 c2 c3 c4 g k", real=True)
    q = c0 + c2 * s**2 + c3 * s**3 + c4 * s**4
    for l in range(4):
        u = s**(l + 1) * sp.exp(q)
        inverted = sp.expand(sp.diff(u, s, 2) / u) - l * (l + 1) / s**2
        formula = (2 * (2*l + 3) * c2 + 6 * (l + 2) * c3 * s
                   + 4 * (2*l + 5) * c4 * s**2
                   + s**2 * (2*c2 + 3*c3*s + 4*c4*s**2)**2)
        assert sp.simplify(inverted - formula) == 0
        # a linear term in the exponent gives a 1/s singularity
        u_lin = s**(l + 1) * sp.exp(q + c1 * s)
        inv_lin = sp.expand(sp.diff(u_lin, s, 2) / u_lin) - l*(l + 1)/s**2
        residue = sp.expand(sp.simplify(inv_lin) * s).subs(s, 0)
        assert sp.simplify(residue - 2 * (l + 1) * c1) == 0
    sol = sp.solve([q.subs(s, 1), sp.diff(q, s).subs(s, 1) - g,
                    sp.diff(q, s, 2).subs(s, 1) - k], [c2, c3, c4], dict=True)[0]
    assert sp.expand(sol[c2] - (-6*c0 - 3*g + k/2)) == 0
    assert sp.expand(sol[c3] - (8*c0 + 5*g - k)) == 0
    assert sp.expand(sol[c4] - (-3*c0 - 2*g + k/2)) == 0
    grouped = (c0 * (1-s)**3 * (1+3*s) - g * s**2 * (1-s) * (3-2*s)
               + k * s**2 * (1-s)**2 / 2)
    assert sp.expand(q.subs(sol) - grouped) == 0


symbolic_tests()


# ---------- two Gauss-Lobatto spectral elements joined at rc ----------
def lobatto_element(n, left, right):
    x = np.concatenate(([-1.0], np.sort(roots_jacobi(n - 1, 1, 1)[0]), [1.0]))
    leg = eval_legendre(n, x)
    weight = 2 / (n * (n + 1) * leg**2)
    diff = leg[:, None] / leg[None, :] / (x[:, None] - x[None, :] + np.eye(n + 1))
    np.fill_diagonal(diff, 0.0)
    diff -= np.diag(diff.sum(axis=1))       # derivative of a constant is zero
    half = (right - left) / 2
    return left + half * (x + 1), weight * half, diff / half


N1, N2 = 80, 70
r1, w1, D1 = lobatto_element(N1, 0.0, RC)
r2, w2, D2 = lobatto_element(N2, RC, RMAX)
S1 = D1.T @ (w1[:, None] * D1)
S2 = D2.T @ (w2[:, None] * D2)
size = N1 + N2 + 1
S = np.zeros((size, size))
S[:N1 + 1, :N1 + 1] += S1
S[N1:, N1:] += S2
w_all = np.zeros(size)
w_all[:N1 + 1] += w1
w_all[N1:] += w2
r = np.concatenate((r1, r2[1:]))[1:-1]      # interior nodes; r[N1-1] is rc
w = w_all[1:-1]
S_int = S[1:-1, 1:-1]
root_w = np.sqrt(w)
kinetic = T * S_int / np.outer(root_w, root_w)


def bound_states(V, l, count):
    H = kinetic + np.diag(V + T * l * (l + 1) / r**2)
    energy, vec = eigh(H, subset_by_index=[0, count - 1])
    return energy, vec / root_w[:, None]


def curvature_at_rc(values):
    """Second derivative at rc from a low-degree fit on the outer half of [0, rc].

    The full-degree interpolant amplifies rounding too much at its end node.
    """
    outer = r1 >= RC / 2
    fit = np.polynomial.Chebyshev.fit(r1[outer], values[outer], 16,
                                      domain=[RC / 2, RC])
    return fit.deriv(2)(RC)


for l in (0, 1):                            # solver against hydrogenic levels
    e_h = bound_states(-Z * KE2 / r, l, 4 - l)[0]
    exact = -Z**2 * EH / 2 / np.arange(l + 1, 5)**2
    assert np.allclose(e_h, exact, rtol=1e-7)

# ---------- self-consistent LDA atom ----------
occupation = {0: [2, 2, 2, 2], 1: [6, 6, 2], 2: [10]}
n_el = sum(sum(f) for f in occupation.values())
assert n_el == Z
V = -KE2 / r * (1 + (Z - 1) / (1 + 0.6 * Z**(1/3) * r / A0)**2)
converged = False
for iteration in range(1, 401):
    states = {l: bound_states(V, l, len(f)) for l, f in occupation.items()}
    n_r = sum(states[l][1]**2 @ np.array(f, float) for l, f in occupation.items())
    rhs = w * KE2 * n_r / r - S[1:-1, -1] * KE2 * n_el
    V_H = np.linalg.solve(S_int, rhs) / r
    rho = n_r * A0**3 / (4 * np.pi * r**2)
    exc, vxc = libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[:2]
    e_xc = np.asarray(exc).reshape(-1) * EH
    v_xc = np.asarray(vxc[0]).reshape(-1) * EH
    V_new = -Z * KE2 / r + V_H + v_xc
    if np.max(np.abs(r * (V_new - V))) < 1e-5:
        converged = True
        break
    V = V + 0.3 * (V_new - V)
assert converged
band = sum(np.dot(f, states[l][0]) for l, f in occupation.items())
E_kin = band - np.sum(w * n_r * V)
virial = (2 * E_kin + np.sum(w * n_r * (-Z * KE2 / r + V_H / 2))
          + 3 * np.sum(w * n_r * (v_xc - e_xc)))
assert abs(virial / E_kin) < 1e-6

print(f"hbar^2/(2m) = {T:.3f} eV pm^2")
print(f"cutoff radius rc = {RC:.1f} pm")
print(f"Tc = hbar^2/(2 m rc^2) = {TC:.5f} eV")
print(f"Ge LDA atom: {iteration} iterations, kinetic energy {E_kin:.2f} eV")
print(f"virial sum / kinetic energy = {virial / E_kin:.1e}")

# ---------- pseudization ----------
s1 = r1 / RC
V_c = V[N1 - 1]
gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)
gauss_s, gauss_w = (gauss_x + 1) / 2, gauss_w / 2


def coefficients(c0, g, k):
    return np.array([c0, 0.0, -6*c0 - 3*g + k/2, 8*c0 + 5*g - k,
                     -3*c0 - 2*g + k/2])


def exponent(s, c):
    return np.polynomial.polynomial.polyval(s, c)


def pseudopotential(s, l, c, eps):
    c2, c3, c4 = c[2:]
    return eps + TC * (2 * (2*l + 3) * c2 + 6 * (l + 2) * c3 * s
                       + 4 * (2*l + 5) * c4 * s**2
                       + s**2 * (2*c2 + 3*c3*s + 4*c4*s**2)**2)


def log_derivative(V_inner, l, energy):
    """rc u'(rc)/u(rc) of the regular solution, from the inner element alone."""
    A = T * S1[1:, 1:] + np.diag(
        w1[1:] * (V_inner + T * l * (l + 1) / r1[1:]**2 - energy))
    inner = np.linalg.solve(A[:-1, :-1], -A[:-1, -1])
    return RC * (A[-1, :-1] @ inner + A[-1, -1]) / T


def energy_slope(V_inner, l, energy, h=0.01):
    return (log_derivative(V_inner, l, energy + h)
            - log_derivative(V_inner, l, energy - h)) / (2 * h)


rV1 = np.concatenate(([-Z * KE2], r1[1:] * V[:N1]))
rV_spline = make_interp_spline(r1, rV1, k=7)
V_ae_slope = ((D1 @ rV1)[-1] - V_c) / RC
print(f"all-electron V(rc) = {V_c:.4f} eV, slope {V_ae_slope:.4f} eV/pm")

for name, l, index in (("4s", 0, 3), ("4p", 1, 2)):
    eps = states[l][0][index]
    u = states[l][1][:, index]
    u = u * np.sign(u[N1 - 1])
    u_in = np.concatenate(([0.0], u[:N1]))
    u_c = u_in[-1]
    near = r < 4 * RC
    spline = CubicSpline(np.concatenate(([0.0], r[near])),
                         np.concatenate(([0.0], u[near])))
    zeros = spline.roots(extrapolate=False)
    last_node = np.max(zeros)
    extrema = spline.derivative().roots(extrapolate=False)
    peak = extrema[np.argmax(np.abs(spline(extrema)))]
    assert 1.0 < last_node < RC

    slope = (D1 @ u_in)[-1]
    curvature = curvature_at_rc(u_in)
    g = RC * slope / u_c - (l + 1)
    k = (V_c - eps) / TC - 2 * (l + 1) * g - g**2
    # radial equation at rc against direct differentiation
    from_equation = l * (l + 1) + (V_c - eps) / TC
    residual = RC**2 * curvature / u_c - from_equation
    residual_end = RC**2 * (D1 @ (D1 @ u_in))[-1] / u_c - from_equation
    print(f"{name}: rc^2 u''/u at rc = {from_equation:.6f}")
    print(f"{name}: its residual: local fit {residual:.1e}, "
          f"end-node matrix {residual_end:.1e}")
    assert abs(residual) < 1e-4

    Q = np.sum(w1 * u_in**2)
    target = Q / (RC * u_c**2)

    def norm_integral(c0):
        q = exponent(gauss_s, coefficients(c0, g, k))
        return np.sum(gauss_w * gauss_s**(2*l + 2) * np.exp(2 * q))

    scan = np.array([norm_integral(c0) for c0 in np.linspace(-8, 8, 161)])
    assert np.all(np.diff(scan) > 0)
    c0 = brentq(lambda c: np.log(norm_integral(c) / target), -15, 15, xtol=1e-13)
    c = coefficients(c0, g, k)
    u_ps = u_c * s1**(l + 1) * np.exp(exponent(s1, c))

    # the four conditions, by differentiation and quadrature of the function
    assert abs(u_ps[-1] / u_c - 1) < 1e-10
    assert abs((D1 @ u_ps)[-1] - slope) * RC / u_c < 1e-7
    assert abs(curvature_at_rc(u_ps) - curvature) * RC**2 / u_c < 1e-4
    Q_ps = np.sum(w1 * u_ps**2)
    assert abs(Q_ps / Q - 1) < 1e-8

    # lowest state of the channel in the analytic potential
    V_ps = pseudopotential(s1, l, c, eps)
    assert abs(V_ps[-1] - V_c) < 1e-6
    V_total = V.copy()
    V_total[:N1] = V_ps[1:]
    e_ps, f_ps = bound_states(V_total, l, 1)
    f = f_ps[:, 0] * np.sign(f_ps[N1 - 1, 0])
    expected = np.concatenate((u_ps[1:], u[N1:]))
    assert abs(e_ps[0] - eps) < 1e-5
    assert np.max(np.abs(f - expected)) / np.max(expected) < 1e-5

    # energy slope of the logarithmic derivative, and a norm-breaking control
    dL_ae = energy_slope(V[:N1], l, eps)
    dL_ps = energy_slope(V_ps[1:], l, eps)
    dL_norm = -RC * Q / (T * u_c**2)
    V_bad = pseudopotential(s1, l, coefficients(c0 + 0.5, g, k), eps)
    dL_bad = energy_slope(V_bad[1:], l, eps)
    L_ae = log_derivative(V[:N1], l, eps)
    assert abs(dL_ae / dL_norm - 1) < 1e-4
    assert abs(dL_ps / dL_norm - 1) < 1e-4
    assert abs(log_derivative(V_bad[1:], l, eps) - L_ae) < 1e-5
    assert abs(dL_bad / dL_ae - 1) > 0.02

    print(f"{name}: eps = {eps:.4f} eV")
    print(f"{name}: last node {last_node:.2f} pm, outer peak {peak:.2f} pm")
    print(f"{name}: u(rc) = {u_c:.6f} pm^-1/2, u'(rc) = {slope:.4e} pm^-3/2")
    print(f"{name}: norm inside rc Q = {Q:.6f}, Q/(rc u_c^2) = {target:.6f}")
    print(f"{name}: g = {g:.6f}, k = {k:.6f}")
    print(f"{name}: c0 = {c[0]:.6f}, c2 = {c[2]:.6f}")
    print(f"{name}: c3 = {c[3]:.6f}, c4 = {c[4]:.6f}")
    print(f"{name}: Q_ps/Q - 1 = {Q_ps / Q - 1:.1e}")
    print(f"{name}: V_ps(0) = {V_ps[0]:.4f} eV")
    for radius in (25.0, 50.0, 75.0):
        v_ae = float(rV_spline(radius)) / radius
        v_ps = pseudopotential(radius / RC, l, c, eps)
        print(f"{name}: r = {radius:.0f} pm: V = {v_ae:.2f} eV, V_ps = {v_ps:.2f} eV")
    print(f"{name}: slope of V_ps at 0: {(D1 @ V_ps)[0]:.4f} eV/pm")
    print(f"{name}: slope of V_ps at rc: {(D1 @ V_ps)[-1]:.4f} eV/pm")
    print(f"{name}: lowest level in V_ps minus eps = {e_ps[0] - eps:.1e} eV")
    print(f"{name}: L(eps) = {L_ae:.6f} (all-electron)")
    print(f"{name}: dL/dE all-electron {dL_ae:.6f}, pseudo {dL_ps:.6f} eV^-1")
    print(f"{name}: dL/dE from norm {dL_norm:.6f} eV^-1")
    print(f"{name}: dL/dE with c0 raised by 0.5: {dL_bad:.6f} eV^-1")
    print(f"{name}: L(eps + 5 eV): all-electron "
          f"{log_derivative(V[:N1], l, eps + 5):.4f}, "
          f"pseudo {log_derivative(V_ps[1:], l, eps + 5):.4f}")

print("tests ok")
```

Output:

```
hbar^2/(2m) = 38099.821 eV pm^2
cutoff radius rc = 100.0 pm
Tc = hbar^2/(2 m rc^2) = 3.80998 eV
Ge LDA atom: 54 iterations, kinetic energy 56376.06 eV
virial sum / kinetic energy = 1.3e-11
all-electron V(rc) = -24.2156 eV, slope 0.5283 eV/pm
4s: rc^2 u''/u at rc = -3.309547
4s: its residual: local fit 6.1e-08, end-node matrix -1.1e-04
4s: eps = -11.6063 eV
4s: last node 41.42 pm, outer peak 93.18 pm
4s: u(rc) = 0.102830 pm^-1/2, u'(rc) = -2.6964e-04 pm^-3/2
4s: norm inside rc Q = 0.427442, Q/(rc u_c^2) = 0.404239
4s: g = -1.262217, k = -2.378304
4s: c0 = -0.718394, c2 = 6.907864
4s: c3 = -9.679934, c4 = 3.490464
4s: Q_ps/Q - 1 = -4.4e-16
4s: V_ps(0) = 146.3067 eV
4s: r = 25 pm: V = -510.77 eV, V_ps = 65.43 eV
4s: r = 50 pm: V = -112.83 eV, V_ps = -1.09 eV
4s: r = 75 pm: V = -45.55 eV, V_ps = -35.98 eV
4s: slope of V_ps at 0: -4.4256 eV/pm
4s: slope of V_ps at rc: 1.1225 eV/pm
4s: lowest level in V_ps minus eps = -7.1e-08 eV
4s: L(eps) = -0.262217 (all-electron)
4s: dL/dE all-electron -0.106100, pseudo -0.106100 eV^-1
4s: dL/dE from norm -0.106100 eV^-1
4s: dL/dE with c0 raised by 0.5: -0.117001 eV^-1
4s: L(eps + 5 eV): all-electron -0.8371, pseudo -0.8403
4p: rc^2 u''/u at rc = -3.285352
4p: its residual: local fit 5.7e-08, end-node matrix -1.2e-04
4p: eps = -4.0785 eV
4p: last node 43.77 pm, outer peak 116.71 pm
4p: u(rc) = 0.082563 pm^-1/2, u'(rc) = 3.6494e-04 pm^-3/2
4p: norm inside rc Q = 0.210725, Q/(rc u_c^2) = 0.309131
4p: g = -1.557992, k = -1.480723
4p: c0 = 0.294049, c2 = 2.169319
4p: c3 = -3.956843, c4 = 1.493475
4p: Q_ps/Q - 1 = -3.7e-15
4p: V_ps(0) = 78.5722 eV
4p: r = 25 pm: V = -510.77 eV, V_ps = 21.41 eV
4p: r = 50 pm: V = -112.83 eV, V_ps = -17.27 eV
4p: r = 75 pm: V = -45.55 eV, V_ps = -32.22 eV
4p: slope of V_ps at 0: -2.7136 eV/pm
4p: slope of V_ps at rc: 0.6487 eV/pm
4p: lowest level in V_ps minus eps = -4.7e-08 eV
4p: L(eps) = 0.442008 (all-electron)
4p: dL/dE all-electron -0.081137, pseudo -0.081137 eV^-1
4p: dL/dE from norm -0.081137 eV^-1
4p: dL/dE with c0 raised by 0.5: -0.087324 eV^-1
4p: L(eps + 5 eV): all-electron 0.0118, pseudo 0.0101
tests ok
```
